# Ambipolar diffusion in a collisional plasma: two derivations: a numerical check

```python
"""Ambipolar diffusion in a quasineutral collisional plasma.

Result under test: when electron and ion fluxes are equal, both species
diffuse with
    Da = (mu_i*De + mu_e*Di)/(mu_i + mu_e)
       = Di*(1 + Te/Ti)/(1 + mu_i/mu_e)  ->  Di*(1 + Te/Ti)  for mu_e >> mu_i.
mu_e, mu_i: mobilities (cm2/Vs); De, Di: diffusion coefficients (cm2/s);
Te, Ti: temperatures (eV); n: density; E: electric field (V/cm).
The main test evolves ions and field without assuming equal fluxes.
Lengths are in cm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Rough typical inputs for a capacitive argon deposition plasma
pressure_torr = 0.5
gas_temperature = 400.0          # K, also the ion temperature
Te = 2.0                         # eV
n0 = 1.0e10                      # cm^-3, central density
width = 3.0                      # cm, between the sheath edges
reduced_mobility = 1.5           # cm2/Vs at the Loschmidt density
electron_rate = 1.0e-7           # cm3/s, momentum-transfer coefficient
radio_frequency = 13.56e6        # Hz

ion_mass = 39.95 * const.atomic_mass
loschmidt = const.physical_constants[
    'Loschmidt constant (273.15 K, 101.325 kPa)'][0] * 1e-6
gas_density = pressure_torr * const.torr / (const.k * gas_temperature) * 1e-6
Ti = const.k * gas_temperature / const.e
mu_i = reduced_mobility * loschmidt / gas_density
nu_e = electron_rate * gas_density
mu_e = const.e / (const.m_e * nu_e) * 1e4
nu_i = const.e / (ion_mass * mu_i * 1e-4)
Di, De = mu_i * Ti, mu_e * Te
wave = np.pi / width
# Vacuum permittivity divided by e*n0, in cm2/V
permittivity = const.epsilon_0 / (const.e * n0 * 1e6) * 1e4


def ambipolar(mobility_e, temperature_e):
    """Diffusion coefficient from equal fluxes."""
    return ((mu_i * mobility_e * temperature_e + mobility_e * Di)
            / (mu_i + mobility_e))


def relax_box(mobility_e, temperature_e, cells=60):
    """Relax a density ripple in a closed box; density in units of n0.

    Gauss's law gives the electron density from the ion density and E.
    Returns decay rate, relative flux mismatch and relative field error.
    """
    dx = width / cells
    x = (np.arange(cells) + 0.5) * dx
    grad = (np.eye(cells - 1, cells, 1) - np.eye(cells - 1, cells)) / dx
    mean = (np.eye(cells - 1, cells, 1) + np.eye(cells - 1, cells)) / 2
    div = -grad.T                       # no flux and no field at the walls
    diff_e = mobility_e * temperature_e

    def fluxes(y):
        ni, field = y[:cells], y[cells:]
        ne = ni - permittivity * (div @ field)
        flux_i = mu_i * (mean @ ni) * field - Di * (grad @ ni)
        flux_e = -mobility_e * (mean @ ne) * field - diff_e * (grad @ ne)
        return flux_i, flux_e, ne

    def rhs(t, y):
        flux_i, flux_e, _ = fluxes(y)
        return np.concatenate([-div @ flux_i,
                               (flux_e - flux_i) / permittivity])

    def jacobian(t, y):
        ni, field = y[:cells], y[cells:]
        ne = fluxes(y)[2]
        i_n = mu_i * field[:, None] * mean - Di * grad
        i_f = np.diag(mu_i * (mean @ ni))
        e_n = -mobility_e * field[:, None] * mean - diff_e * grad
        e_f = (-np.diag(mobility_e * (mean @ ne))
               - permittivity * (e_n @ div))
        return np.block([[-div @ i_n, -div @ i_f],
                         [(e_n - i_n) / permittivity,
                          (e_f - i_f) / permittivity]])

    # The formula only chooses how long to run
    duration = 2.0 / (ambipolar(mobility_e, temperature_e) * wave**2)
    start = np.concatenate([1 + 0.5 * np.cos(wave * x), np.zeros(cells - 1)])
    times = [0.3 * duration, duration]
    sol = solve_ivp(rhs, (0, duration), start, method='BDF', jac=jacobian,
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    ripple = np.cos(wave * x) @ sol.y[:cells]
    rate = np.log(ripple[0] / ripple[1]) / (times[1] - times[0])
    last = sol.y[:, -1]
    flux_i, flux_e, _ = fluxes(last)
    mismatch = np.max(abs(flux_i - flux_e)) / np.max(abs(flux_i))
    ni, field = last[:cells], last[cells:]
    predicted = ((Di - diff_e) / (mu_i + mobility_e)
                 * (grad @ ni) / (mean @ ni))
    field_error = np.max(abs(field - predicted)) / np.max(abs(field))
    return rate, mismatch, field_error


Da = ambipolar(mu_e, Te)
Da_limit = Di * (1 + Te / Ti)
cases = [(mu_e, Te), (mu_e, Ti), (3 * mu_i, Te)]
box = [relax_box(*case) for case in cases]
for (mobility, temperature), (rate, mismatch, field_error) in zip(cases, box):
    expected = (Di * (1 + temperature / Ti) / (1 + mu_i / mobility)) * wave**2
    # Grid error and finite Debye length each enter below one part in 1000
    assert abs(rate / expected - 1) < 2e-3
    assert mismatch < 5e-3
    assert field_error < 5e-3
box_D = [result[0] / wave**2 for result in box]
assert abs(box_D[0] / Da_limit - 1) < 5e-3
assert abs(Da_limit / box_D[2] - 4 / 3) < 5e-3


def einstein_ratio(distribution, collision):
    """D/mu divided by two thirds of the mean energy (kinetic integrals)."""
    def slope(v):
        h = 1e-5
        return (distribution(v + h) - distribution(v - h)) / (2 * h)
    top = quad(lambda v: v**4 * distribution(v) / collision(v), 1e-6, 12)[0]
    low = quad(lambda v: -v**3 * slope(v) / collision(v), 1e-6, 12)[0]
    v4 = quad(lambda v: v**4 * distribution(v), 0, 12)[0]
    v2 = quad(lambda v: v**2 * distribution(v), 0, 12)[0]
    return top / low / (v4 / v2 / 3)


def maxwellian(v):
    return np.exp(-v**2 / 2)


def druyvesteyn(v):
    return np.exp(-v**4 / 10)


for law in (lambda v: 1.0, lambda v: v, lambda v: 0.3 + v**3):
    assert abs(einstein_ratio(maxwellian, law) - 1) < 1e-5
druyvesteyn_ratio = einstein_ratio(druyvesteyn, lambda v: v)
assert druyvesteyn_ratio > 1.05


def slab_mode(edge_speed, cells=400):
    """Loss frequency and edge flux per central density, half slab."""
    dx = width / 2 / cells
    exit_speed = 1 / (dx / (2 * Da) + 1 / edge_speed)
    main = np.full(cells, 2 * Da / dx**2)
    main[0] = Da / dx**2
    main[-1] = Da / dx**2 + exit_speed / dx
    side = np.full(cells - 1, -Da / dx**2)
    value, vector = eigh_tridiagonal(main, side, select='i',
                                     select_range=(0, 0))
    return value[0], exit_speed * vector[-1, 0] / vector[0, 0]


loss = Da * wave**2
flux = Da * n0 * wave
loss_grid, flux_grid = slab_mode(np.inf)
assert abs(loss_grid / loss - 1) < 1e-4
assert abs(flux_grid * n0 / flux - 1) < 1e-4

# Finite edge speed, then ion inertia and friction that grows with drift
bohm = np.sqrt(const.e * (Te + Ti) / ion_mass) * 100
ion_thermal = np.sqrt(8 * const.e * Ti / (np.pi * ion_mass)) * 100
relative_thermal = np.sqrt(2) * ion_thermal


def loss_from_width(extended):
    """Ionization frequency for which the drift reaches bohm at the edge."""
    def half_width(nu):
        def integrand(u):
            friction = np.sqrt(1 + (u / relative_thermal)**2 * extended)
            inertia = 1 - extended * (u / bohm)**2
            return inertia / (nu + u**2 * friction / Da)
        return quad(integrand, 0, bohm, limit=200)[0]
    return brentq(lambda nu: half_width(nu) - width / 2, 0.3 * loss, 3 * loss)


loss_bohm = loss_from_width(0)
loss_extended = loss_from_width(1)
beta = np.sqrt(loss_bohm / Da)
flux_bohm = Da * n0 * beta * np.sin(beta * width / 2)
loss_grid, flux_grid = slab_mode(bohm)
assert abs(loss_grid / loss_bohm - 1) < 1e-4
assert abs(flux_grid * n0 / flux_bohm - 1) < 1e-4

edge_density = n0 * np.cos(beta * width / 2)
debye = np.sqrt(permittivity * Te)
debye_edge = debye * np.sqrt(n0 / edge_density)
electron_thermal = np.sqrt(8 * const.e * Te / (np.pi * const.m_e)) * 100
path_e, path_i = electron_thermal / nu_e, ion_thermal / nu_i
energy_length = np.sqrt(De / (2 * const.m_e / ion_mass * nu_e))
field_mid = (De - Di) / (mu_e + mu_i) * wave
drift_mid = Da * wave
fast_layer = np.arctan(Da * wave / ion_thermal) / wave
assert max(path_e, path_i, debye) < 0.1 * width
assert drift_mid < 0.5 * ion_thermal

print(f"pressure                         {pressure_torr:.2f} Torr")
print(f"gas and ion temperature          {gas_temperature:.0f} K")
print(f"ion temperature Ti               {Ti:.5f} eV")
print(f"electron temperature Te          {Te:.2f} eV")
print(f"central plasma density           {n0:.2e} cm^-3")
print(f"quasineutral width               {width:.2f} cm")
print(f"reduced ion mobility             {reduced_mobility:.2f} cm2/Vs")
print(f"electron rate coefficient        {electron_rate:.2e} cm3/s")
print(f"gas density                      {gas_density:.4e} cm^-3")
print(f"electron collision frequency     {nu_e:.4e} 1/s")
print(f"ion collision frequency          {nu_i:.4e} 1/s")
print(f"ion mobility                     {mu_i:.1f} cm2/Vs")
print(f"electron mobility                {mu_e:.4e} cm2/Vs")
print(f"mobility ratio mu_i/mu_e         {mu_i/mu_e:.6f}")
print(f"ion diffusion Di                 {Di:.2f} cm2/s")
print(f"electron diffusion De            {De:.4e} cm2/s")
print(f"temperature ratio Te/Ti          {Te/Ti:.3f}")
print(f"Da part mu_i*De/(mu_i+mu_e)      {mu_i*De/(mu_i+mu_e):.1f} cm2/s")
print(f"Da part mu_e*Di/(mu_i+mu_e)      {mu_e*Di/(mu_i+mu_e):.1f} cm2/s")
print(f"Da, full formula                 {Da:.1f} cm2/s")
print(f"Da, limit Di(1+Te/Ti)            {Da_limit:.1f} cm2/s")
print(f"box D, example                   {box_D[0]:.1f} cm2/s")
print(f"box flux mismatch, example       {box[0][1]:.1e} (relative)")
print(f"box field error, example         {box[0][2]:.1e} (relative)")
print(f"box D/Di, Te=Ti                  {box_D[1]/Di:.4f}")
print(f"limit/box D, mu_e=3mu_i          {Da_limit/box_D[2]:.4f}")
print(f"loss frequency                   {loss:.1f} 1/s")
print(f"loss time                        {1e6/loss:.1f} us")
print(f"ion flux at edge                 {flux:.3e} cm^-2 s^-1")
print(f"ion current density at edge      {flux*const.e*1e6:.2f} uA/cm2")
print(f"field midway centre to edge      {field_mid:.3f} V/cm")
print(f"reduced field midway             {field_mid/gas_density*1e17:.1f} Td")
print(f"ion drift midway                 {drift_mid/100:.1f} m/s")
print(f"ion mean thermal speed           {ion_thermal/100:.1f} m/s")
print(f"layer with drift above thermal   {fast_layer*10:.2f} mm per side")
print(f"ion mean free path               {path_i*10:.4f} mm")
print(f"electron mean free path          {path_e*10:.3f} mm")
print(f"Debye length, centre             {debye*10:.3f} mm")
print(f"Debye length, edge               {debye_edge*10:.3f} mm")
print(f"Bohm speed                       {bohm/100:.0f} m/s")
print(f"loss frequency, Bohm edge        {loss_bohm:.1f} 1/s")
print(f"edge flux, Bohm edge             {flux_bohm:.3e} cm^-2 s^-1")
print(f"loss, inertia and friction       {loss_extended:.1f} 1/s")
print(f"its change from simple loss      {100*(loss_extended/loss-1):.1f} %")
print(f"Druyvesteyn De/mu_e factor, nu~v {druyvesteyn_ratio:.4f}")
print(f"elastic energy relaxation length {energy_length:.2f} cm")
rf_ratio = 2 * np.pi * radio_frequency / nu_e
print(f"radio frequency                  {radio_frequency/1e6:.2f} MHz")
print(f"RF angular freq./collision freq. {rf_ratio:.4f}")
print("every check passed")
```

Running it gives:

```
pressure                         0.50 Torr
gas and ion temperature          400 K
ion temperature Ti               0.03447 eV
electron temperature Te          2.00 eV
central plasma density           1.00e+10 cm^-3
quasineutral width               3.00 cm
reduced ion mobility             1.50 cm2/Vs
electron rate coefficient        1.00e-07 cm3/s
gas density                      1.2071e+16 cm^-3
electron collision frequency     1.2071e+09 1/s
ion collision frequency          7.2335e+06 1/s
ion mobility                     3338.8 cm2/Vs
electron mobility                1.4571e+06 cm2/Vs
mobility ratio mu_i/mu_e         0.002291
ion diffusion Di                 115.09 cm2/s
electron diffusion De            2.9142e+06 cm2/s
temperature ratio Te/Ti          58.023
Da part mu_i*De/(mu_i+mu_e)      6662.4 cm2/s
Da part mu_e*Di/(mu_i+mu_e)      114.8 cm2/s
Da, full formula                 6777.2 cm2/s
Da, limit Di(1+Te/Ti)            6792.7 cm2/s
box D, example                   6774.9 cm2/s
box flux mismatch, example       1.2e-04 (relative)
box field error, example         1.3e-04 (relative)
box D/Di, Te=Ti                  1.9950
limit/box D, mu_e=3mu_i          1.3337
loss frequency                   7432.0 1/s
loss time                        134.6 us
ion flux at edge                 7.097e+13 cm^-2 s^-1
ion current density at edge      11.37 uA/cm2
field midway centre to edge      2.090 V/cm
reduced field midway             17.3 Td
ion drift midway                 71.0 m/s
ion mean thermal speed           460.4 m/s
layer with drift above thermal   1.46 mm per side
ion mean free path               0.0637 mm
electron mean free path          0.784 mm
Debye length, centre             0.105 mm
Debye length, edge               0.594 mm
Bohm speed                       2217 m/s
loss frequency, Bohm edge        7138.2 1/s
edge flux, Bohm edge             6.952e+13 cm^-2 s^-1
loss, inertia and friction       6422.1 1/s
its change from simple loss      -13.6 %
Druyvesteyn De/mu_e factor, nu~v 1.1441
elastic energy relaxation length 9.38 cm
radio frequency                  13.56 MHz
RF angular freq./collision freq. 0.0706
every check passed
```
